# The inverted Hanle effect from random interface stray fields: test program

```python
"""Inverted Hanle effect from steady Bloch equations with random stray fields.

Result under test: spins injected and detected along x, with lifetime tau, give
the relative accumulation
    R = < (1 + Wx^2) / (1 + Wx^2 + Wy^2 + Wz^2) >,   W = (B + b) / B1,
where B is the applied field, b the random static stray field and
B1 = hbar / (g muB tau). An applied field along x restores R to 1, one along z
removes it. For Gaussian b the averages reduce to single integrals.
Stray fields come from roughness of an electrode magnetised rigidly along x:
variances (x, y, z) stand in the ratio 3 : 1 : 4. In real iron with the roughness
used here, the magnetisation bends along the surface and screens part of the
magnetic charge: the ratio is then about 4 : 1 : 5, the rms fields are about
14, 7 and 15 mT, and R at zero field is about 0.48. This is not included below.
Fields inside functions are in units of B1 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx

X_AXIS = np.array([1.0, 0.0, 0.0])


def bloch_signal(fields, axis=X_AXIS):
    """Solve S - W x S = axis for every field W; return S . axis."""
    w = np.asarray(fields, float).reshape(-1, 3)
    m = np.zeros((len(w), 3, 3))
    m[:, 0, 0] = m[:, 1, 1] = m[:, 2, 2] = 1.0
    m[:, 0, 1], m[:, 0, 2] = w[:, 2], -w[:, 1]
    m[:, 1, 0], m[:, 1, 2] = -w[:, 2], w[:, 0]
    m[:, 2, 0], m[:, 2, 1] = w[:, 1], -w[:, 0]
    source = np.broadcast_to(axis[:, None], (len(w), 3, 1))
    return np.linalg.solve(m, source)[:, :, 0] @ axis


def laplace_integral(function):
    """Integral of function(s) over s from 0 to infinity, with s = exp(u)."""
    return quad(lambda u: np.exp(u) * function(np.exp(u)), -32, 5,
                limit=400, epsabs=1e-11, epsrel=1e-9)[0]


def r_parallel(b_applied, sigma):
    def f(s):
        d = 1 + 2 * s * sigma**2
        return (np.exp(-s - s * b_applied**2 / d[0]) / np.sqrt(d.prod())
                * (sigma[1]**2 / d[1] + sigma[2]**2 / d[2]))
    return 1 - laplace_integral(f)


def r_perpendicular(b_applied, sigma):
    def f(s):
        d = 1 + 2 * s * sigma**2
        return (np.exp(-s - s * b_applied**2 / d[2]) / np.sqrt(d.prod())
                * (1 + sigma[0]**2 / d[0]))
    return laplace_integral(f)


def direct_average(applied, sigma, axis=X_AXIS, step=0.6):
    """Three-dimensional trapezoid average of local Bloch solutions."""
    grids, weights = [], []
    for s in sigma:
        n = int(np.ceil(5.5 * s / step))
        g = step * np.arange(-n, n + 1)
        p = np.exp(-g**2 / (2 * s**2))
        grids.append(g)
        weights.append(p / p.sum())
    mesh = np.stack(np.meshgrid(*grids, indexing="ij"), axis=-1).reshape(-1, 3)
    weight = np.einsum("i,j,k->ijk", *weights).ravel()
    return weight @ bloch_signal(mesh + np.asarray(applied), axis)


# ---------------- inputs: rough typical values, electrode on Si with the
# magnetisation of iron, but held rigid
mu0_m = 2.1            # T, electrode magnetisation times mu0
h_rms = 0.3e-9         # m, rms roughness
wavelength = 40e-9     # m, lateral roughness wavelength
depth = 2e-9           # m, distance to the states = oxide thickness
film = 20e-9           # m, electrode thickness
tau = 1e-9             # s, spin lifetime in the states, escape included
g_factor = 2.0
temperature = 300.0    # K
polarisation = 0.4     # tunnel spin polarisation
splitting_mev = 5.0    # meV, spin splitting without any field
bias = 0.2             # V, across the oxide
diffusivity = 3e-4     # m^2/s, band electrons in doped silicon

mu_b = const.value("Bohr magneton")
b1 = const.hbar / (g_factor * mu_b * tau)
q = 2 * np.pi / wavelength
bz_rms = mu0_m * q * h_rms * np.exp(-q * depth) / (2 * np.sqrt(2))
stray = bz_rms * np.sqrt(np.array([3.0, 1.0, 4.0]) / 4)    # T
sigma = stray / b1

# ---------------- test: local steady state against time evolution and formula
w_test = np.array([1.5, -2.0, 3.0])
run = solve_ivp(lambda t, s: np.cross(w_test, s) - s + X_AXIS, (0, 40),
                np.zeros(3), rtol=1e-9, atol=1e-11)
vector_formula = ((X_AXIS + np.cross(w_test, X_AXIS) + w_test * w_test[0])
                  / (1 + w_test @ w_test))
assert np.allclose(run.y[:, -1], vector_formula, atol=1e-6)
rng = np.random.default_rng(7)
samples = rng.normal(size=(200, 3)) * 4
local_formula = (1 + samples[:, 0]**2) / (1 + (samples**2).sum(axis=1))
assert np.allclose(bloch_signal(samples), local_formula, atol=1e-12)

# ---------------- test: single integrals against direct averages
deviation = 0.0
for field_t in (0.0, 0.02, 0.06):
    u = field_t / b1
    deviation = max(deviation,
                    abs(direct_average([u, 0, 0], sigma) - r_parallel(u, sigma)),
                    abs(direct_average([0, 0, u], sigma)
                        - r_perpendicular(u, sigma)))
assert deviation < 2e-4      # grid step and cut-off of the Gaussian tails

# ---------------- test: isotropic closed form against radial quadrature


def r0_isotropic(s):
    a = 1 / s
    mean = a**2 * (1 - np.sqrt(np.pi / 2) * a * erfcx(a / np.sqrt(2)))
    return 1 / 3 + 2 / 3 * mean


for s in (0.3, 1.0, 5.0):
    radial = quad(lambda r: np.sqrt(2 / np.pi) * r**2 * np.exp(-r**2 / 2)
                  * (1 + s**2 * r**2 / 3) / (1 + s**2 * r**2), 0, 12,
                  limit=200)[0]
    assert abs(radial - r0_isotropic(s)) < 1e-7
    assert abs(r_parallel(0, np.full(3, s)) - radial) < 1e-6
assert abs(r0_isotropic(300.0) - 1 / 3) < 1e-4

# ---------------- test: large-field tail
u_big = 40 * sigma[2]
tail = (sigma[1]**2 + sigma[2]**2) / u_big**2
assert abs((1 - r_parallel(u_big, sigma)) / tail - 1) < 0.01

# ---------------- test: recovery can start with a dip for two-valued bx


def two_valued(u, b0, bt):
    return bloch_signal([[u + b0, bt, 0], [u - b0, bt, 0]]).mean()


for bt in (0.5, 1.0, 3.0):
    threshold = np.sqrt((1 + bt**2) / 3)
    for factor, sign in ((0.9, 1), (1.1, -1)):
        b0 = factor * threshold
        change = two_valued(0.02, b0, bt) - two_valued(0.0, b0, bt)
        assert sign * change > 0
dip_start, dip_low = two_valued(0.0, 3.0, 1.0), two_valued(3.0, 3.0, 1.0)
dip_far = two_valued(100.0, 3.0, 1.0)
assert dip_low < dip_start < dip_far

# ---------------- test: stray field of random rough surfaces, Coulomb sums
n_grid, cell = 1024, 1e-9
coord = np.fft.fftfreq(n_grid) * n_grid * cell
xx, yy = np.meshgrid(coord, coord, indexing="ij")
r3 = 4 * np.pi * (xx**2 + yy**2 + depth**2)**1.5 / cell**2
kernels = [np.fft.rfft2(k / r3) for k in (xx, yy, np.full_like(xx, -depth))]
index0 = np.fft.fftfreq(n_grid) * n_grid
index1 = np.fft.rfftfreq(n_grid) * n_grid
ring_radius = np.hypot(index0[:, None], index1[None, :])
ring = np.abs(ring_radius - n_grid * cell / wavelength) < 1.0
variances, map_zero, map_par = [], [], []
u_map = 0.02 / b1
for _ in range(4):
    spectrum = np.fft.rfft2(rng.normal(size=(n_grid, n_grid)))
    height = np.fft.irfft2(ring * spectrum / np.abs(spectrum),
                           s=(n_grid, n_grid))
    height *= h_rms / height.std()
    slope = (np.roll(height, -1, 0) - np.roll(height, 1, 0)) / (2 * cell)
    charge = np.fft.rfft2(mu0_m * slope)
    b_map = np.stack([np.fft.irfft2(charge * k, s=(n_grid, n_grid))
                      for k in kernels], axis=-1)
    variances.append((b_map**2).mean(axis=(0, 1)))
    sites = b_map[::8, ::8].reshape(-1, 3) / b1
    map_zero.append(bloch_signal(sites).mean())
    map_par.append(bloch_signal(sites + [u_map, 0, 0]).mean())
map_rms = np.sqrt(np.mean(variances, axis=0))
r0 = r_parallel(0.0, sigma)
# finite number of waves on the ring limits the agreement
assert np.all(np.abs(map_rms**2 / stray**2 - 1) < 0.08)
assert abs(np.mean(map_zero) - r0) < 0.02
assert abs(np.mean(map_par) - r_parallel(u_map, sigma)) < 0.02

# ---------------- nonlinear roughness: exact field of one corrugated surface
amp = np.sqrt(2) * h_rms
xs = np.arange(800) * wavelength / 800
line = -mu0_m * amp * q * np.sin(q * xs) * (wavelength / 800)
source_pos = xs + 1j * amp * np.cos(q * xs)
probe = xs[::8] - 1j * depth
cot = 1 / np.tan(np.pi * (probe[:, None] - source_pos[None, :]) / wavelength)
bz_exact = -np.imag(cot @ line / (2 * wavelength))
bz2_linear = (mu0_m * q * amp / 2 * np.exp(-q * depth))**2 / 2
nonlinear = (bz_exact**2).mean() / bz2_linear - 1
assert abs(nonlinear) < 0.01

# ---------------- test: fast diffusion averages the stray field away


def diffusive_signal(kappa, w, n):
    """Mean Sx of S - kappa S'' - W x S = x on a periodic phase grid."""
    eye = np.eye(n)
    lap = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye)
    a = np.kron(np.eye(3), eye - kappa * lap / (2 * np.pi / n)**2)
    for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        a[i * n:(i + 1) * n, j * n:(j + 1) * n] += np.diag(w[k])
        a[j * n:(j + 1) * n, i * n:(i + 1) * n] -= np.diag(w[k])
    rhs = np.concatenate([np.ones(n), np.zeros(2 * n)])
    return np.linalg.solve(a, rhs)[:n].mean()


n_ph = 160
phase = 2 * np.pi * np.arange(n_ph) / n_ph
c, s_ = np.cos(np.pi / 6), np.sin(np.pi / 6)
wave = 8.0 * np.array([c * c * np.cos(phase), c * s_ * np.cos(phase),
                       c * np.sin(phase)])
transverse = (wave[1]**2 + wave[2]**2).mean()
static_wave = diffusive_signal(0.0, wave, n_ph)
moving_wave = diffusive_signal(400.0, wave, n_ph)
assert abs(static_wave - bloch_signal(wave.T).mean()) < 1e-9
assert abs(moving_wave - 1 / (1 + transverse / 401.0)) < 3e-3
kappa_band = diffusivity * q**2 * tau
r0_band = 1 / (1 + (sigma[1]**2 + sigma[2]**2) / (1 + kappa_band))

# ---------------- worked example
half_inv = b1 * brentq(lambda u: r_parallel(u, sigma) - (1 + r0) / 2, 0, 200)
half_hanle = b1 * brentq(lambda u: r_perpendicular(u, sigma) - r0 / 2, 0, 200)
tau_apparent = const.hbar / (g_factor * mu_b * half_hanle)
v_full = polarisation * splitting_mev / 2
strong = r_parallel(0.0, sigma * 300)
iso = r0_isotropic(np.sqrt((sigma**2).mean()))
b_tail = 0.2
tail_rms = b_tail * np.sqrt(1 - r_parallel(b_tail / b1, sigma))
sin_tilt = 0.1 / mu0_m
tilted = np.array([np.sqrt(1 - sin_tilt**2), 0.0, sin_tilt])
tilt_change = (direct_average([0, 0, 0.1 / b1], sigma, tilted)
               - direct_average([0, 0, 0.1 / b1], sigma))
kt_mev = const.k * temperature / const.e * 1e3
x_pol = splitting_mev / (2 * kt_mev)
zeeman_mev = g_factor * mu_b * b_tail / const.e * 1e3

print(f"magnetisation mu0 M = {mu0_m:.1f} T, g = {g_factor:.1f}")
print(f"roughness rms = {h_rms*1e9:.1f} nm, wavelength = {wavelength*1e9:.0f} nm")
print(f"depth of states = {depth*1e9:.1f} nm, film = {film*1e9:.0f} nm")
print(f"lifetime = {tau*1e9:.1f} ns, temperature = {temperature:.0f} K")
print(f"tunnel polarisation = {polarisation:.1f}")
print(f"field-free spin splitting = {splitting_mev:.1f} meV")
print(f"roughness wavenumber q = {q*1e-9:.4f} 1/nm")
print(f"Bloch field B1 = {b1*1e3:.2f} mT")
print("stray rms x, y, z = " + ", ".join(f"{v*1e3:.1f}" for v in stray) + " mT")
print("same from Coulomb sums = "
      + ", ".join(f"{v*1e3:.1f}" for v in map_rms) + " mT")
print("stray rms / B1, x, y, z = " + ", ".join(f"{v:.2f}" for v in sigma))
print(f"R at zero field, formula = {r0:.4f}")
print(f"R at zero field, rough-surface maps = {np.mean(map_zero):.4f}")
print(f"R at 20 mT parallel, formula = {r_parallel(u_map, sigma):.4f}")
print(f"R at 20 mT parallel, maps = {np.mean(map_par):.4f}")
print(f"R(0), isotropic field of equal total rms = {iso:.4f}")
print(f"R(0), stray field 300 times larger = {strong:.4f}")
print(f"largest formula-quadrature difference = {deviation:.1e}")
for field_mt in (0, 10, 20, 50, 100, 200):
    u = field_mt * 1e-3 / b1
    print(f"B = {field_mt:3d} mT: R_par = {r_parallel(u, sigma):.4f}, "
          f"R_perp = {r_perpendicular(u, sigma):.4f}")
print(f"full signal = {v_full:.3f} mV")
print(f"zero-field signal = Hanle amplitude = {v_full*r0:.3f} mV")
print(f"inverted Hanle amplitude = {v_full*(1-r0):.3f} mV")
print(f"half-recovery field, parallel = {half_inv*1e3:.1f} mT")
print(f"Hanle half width, perpendicular = {half_hanle*1e3:.1f} mT")
print(f"apparent lifetime from that width = {tau_apparent*1e9:.3f} ns")
print(f"transverse stray rms, true = {np.hypot(stray[1], stray[2])*1e3:.1f} mT")
print(f"transverse stray rms from R_par at 200 mT = {tail_rms*1e3:.1f} mT")
print(f"two-valued bx = +-3 B1, bt = B1: R(0) = {dip_start:.4f}")
print(f"  same, B = 3 B1: {dip_low:.4f}; B = 100 B1: {dip_far:.4f}")
print("neglected effects:")
print(f"magnetisation tilt, change of R_perp at 100 mT = {tilt_change:.4f}")
print(f"R(0) for lifetime 0.5 ns = {r_parallel(0, sigma/2):.4f}")
print(f"R(0) for lifetime 2.0 ns = {r_parallel(0, sigma*2):.4f}")
print(f"nonlinear roughness, change of <bz^2> = {nonlinear*100:.2f} %")
print(f"upper surface, added <b^2> = {np.exp(-2*q*film)*100:.2f} %")
print(f"Zeeman splitting at 200 mT = {zeeman_mev:.4f} meV")
print(f"  relative to injected splitting = {zeeman_mev/splitting_mev*100:.2f} %")
print(f"injected polarisation tanh = {np.tanh(x_pol):.4f}, linear = {x_pol:.4f}")
print(f"oxide field at {bias:.1f} V = {bias/depth*1e-8:.2f} MV/cm")
print(f"band electrons, D = {diffusivity*1e4:.1f} cm2/s: "
      f"D q^2 tau = {kappa_band:.0f}")
print(f"  R(0) with such motion, kept at fixed depth = {r0_band:.4f}")
print(f"D at which D q^2 tau = 1: {1e4/(q**2*tau):.2e} cm2/s")
print(f"wave test: R static = {static_wave:.4f}, "
      f"R at D q^2 tau = 400: {moving_wave:.4f}")
print("no test failed")
```

Printed output:

```
magnetisation mu0 M = 2.1 T, g = 2.0
roughness rms = 0.3 nm, wavelength = 40 nm
depth of states = 2.0 nm, film = 20 nm
lifetime = 1.0 ns, temperature = 300 K
tunnel polarisation = 0.4
field-free spin splitting = 5.0 meV
roughness wavenumber q = 0.1571 1/nm
Bloch field B1 = 5.69 mT
stray rms x, y, z = 22.1, 12.8, 25.6 mT
same from Coulomb sums = 22.1, 12.8, 25.5 mT
stray rms / B1, x, y, z = 3.89, 2.25, 4.49
R at zero field, formula = 0.4111
R at zero field, rough-surface maps = 0.4110
R at 20 mT parallel, formula = 0.4994
R at 20 mT parallel, maps = 0.5013
R(0), isotropic field of equal total rms = 0.3691
R(0), stray field 300 times larger = 0.3738
largest formula-quadrature difference = 3.8e-07
B =   0 mT: R_par = 0.4111, R_perp = 0.4111
B =  10 mT: R_par = 0.4351, R_perp = 0.3963
B =  20 mT: R_par = 0.4994, R_perp = 0.3559
B =  50 mT: R_par = 0.7475, R_perp = 0.1867
B = 100 mT: R_par = 0.9222, R_perp = 0.0539
B = 200 mT: R_par = 0.9798, R_perp = 0.0132
full signal = 1.000 mV
zero-field signal = Hanle amplitude = 0.411 mV
inverted Hanle amplitude = 0.589 mV
half-recovery field, parallel = 44.2 mT
Hanle half width, perpendicular = 46.3 mT
apparent lifetime from that width = 0.123 ns
transverse stray rms, true = 28.6 mT
transverse stray rms from R_par at 200 mT = 28.4 mT
two-valued bx = +-3 B1, bt = B1: R(0) = 0.9091
  same, B = 3 B1: 0.7368; B = 100 B1: 0.9999
neglected effects:
magnetisation tilt, change of R_perp at 100 mT = 0.0020
R(0) for lifetime 0.5 ns = 0.4815
R(0) for lifetime 2.0 ns = 0.3849
nonlinear roughness, change of <bz^2> = 0.35 %
upper surface, added <b^2> = 0.19 %
Zeeman splitting at 200 mT = 0.0232 meV
  relative to injected splitting = 0.46 %
injected polarisation tanh = 0.0964, linear = 0.0967
oxide field at 0.2 V = 1.00 MV/cm
band electrons, D = 3.0 cm2/s: D q^2 tau = 7402
  R(0) with such motion, kept at fixed depth = 0.9966
D at which D q^2 tau = 1: 4.05e-04 cm2/s
wave test: R static = 0.3878, R at D q^2 tau = 400: 0.9309
no test failed
```
